# Where outgoing SiO meets incoming oxygen in silica on silicon: a numerical check

```python
# Result under test: in silica of thickness L on silicon, outgoing SiO and
# incoming O2 that react at once (2 SiO + O2 -> 2 SiO2) meet at
#     x_f = L * P_S / (P_S + 2 P_O),   measured from the silicon,
# with P_S = D_S*C_S and P_O = D_O*C_O. D is a diffusivity, C the dissolved
# concentration at the boundary where the species enters. N is the number of
# SiO2 units per volume, k the rate constant for capture of SiO by O2.
# Lengths are in nm and times in s throughout.
import numpy as np
from scipy import constants as const
from scipy.optimize import root
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve
from scipy.special import erf

# Rough typical values for thermal silica on silicon; the separate values
# of D_S and C_S are a model choice.
T = 1473.0
L = 1000.0
pressure = 0.5
atm_torr = const.atm / const.torr
D_S, C_S = 50.0, 1.0e-3
D_O, C_O_atm = 3.0e6, 5.0e-5
N = 22.0
capture_radius = 0.3
E_S, E_O = 6.0, 1.2          # activation energies of P_S and P_O, eV
k_capture = 4 * np.pi * capture_radius * (D_S + D_O)


def oxygen_conc(p_torr):
    return C_O_atm * p_torr / atm_torr


def front_fraction(P_S, P_O):
    return P_S / (P_S + 2 * P_O)


def solve_reaction(p_torr, k, release_length=0.0, cells=4000):
    """Steady profiles of both species at finite reaction rate.

    Newton iteration starts from the profiles without reaction.
    Returns rate centroid, rate peak, rms width, and the fraction of
    the entering O2 flux that reaches the silicon.
    """
    h = L / cells
    x = np.linspace(0, L, cells + 1)
    c_o = oxygen_conc(p_torr)
    off = np.ones(cells)
    base = diags([off, -2 * np.ones(cells + 1), off], [-1, 0, 1]).tolil()
    for row in (0, cells):
        base[row, :] = 0
        base[row, row] = 1
    lap_o = base.tocsr()
    r = release_length / (2 * h)
    base[0, 0], base[0, 1], base[0, 2] = 1 + 3 * r, -4 * r, r
    lap_s = base.tocsr()
    rhs_s = np.zeros(cells + 1)
    rhs_o = np.zeros(cells + 1)
    rhs_s[0] = 1
    rhs_o[-1] = 1
    inside = np.ones(cells + 1)
    inside[[0, -1]] = 0
    loss_s = inside * h**2 * 2 * k * c_o / D_S
    loss_o = inside * h**2 * k * C_S / D_O
    s = (L - x) / (L + release_length)
    o = x / L
    converged = False
    for _ in range(60):
        res = np.concatenate([lap_s @ s - rhs_s - loss_s * s * o,
                              lap_o @ o - rhs_o - loss_o * s * o])
        jac = bmat([[lap_s - diags(loss_s * o), -diags(loss_s * s)],
                    [-diags(loss_o * o), lap_o - diags(loss_o * s)]],
                   format="csc")
        step = spsolve(jac, -res)
        s = s + step[:cells + 1]
        o = o + step[cells + 1:]
        if np.max(np.abs(step)) < 1e-8:
            converged = True
            break
    assert converged
    rate = s * o
    weight = rate / rate.sum()
    centroid = np.sum(weight * x)
    width = np.sqrt(np.sum(weight * (x - centroid)**2))
    slope_si = (-3 * o[0] + 4 * o[1] - o[2]) / (2 * h)
    slope_gas = (3 * o[-1] - 4 * o[-2] + o[-3]) / (2 * h)
    return centroid, x[np.argmax(rate)], width, slope_si / slope_gas


def moving_boundaries(scale):
    """Similarity solution with all boundaries moving as 2*q*sqrt(t).

    The inner oxide is at rest. Silica is eaten at the silicon and made
    at the front, so the outer oxide and its surface are pushed outward.
    Both dissolved concentrations are multiplied by scale.
    Returns front fraction and the growth rate of L squared.
    """
    cs, co = scale * C_S, scale * oxygen_conc(pressure)
    unit = np.sqrt(D_S * cs / N)

    def equations(q):
        a, f, c = unit * q
        den_s = np.sqrt(np.pi * D_S) / 2 * (
            erf(f / np.sqrt(D_S)) - erf(a / np.sqrt(D_S)))
        den_o = np.sqrt(np.pi * D_O) / 2 * erf((c - f) / np.sqrt(D_O))
        flux_a = D_S * cs * np.exp(-a**2 / D_S) / 2
        flux_f = D_S * cs * np.exp(-f**2 / D_S) / 2
        flux_o = D_O * co * np.exp(-(c - f)**2 / D_O) / 2
        return [(flux_a - (2 * N + cs) * a * den_s) / (N * unit**2),
                (flux_f - N * c * den_s) / (N * unit**2),
                (flux_f * den_o - 2 * flux_o * den_s)
                / (D_S * cs * unit)]

    sol = root(equations, [1.0, 1.5, 2.0], tol=1e-13)
    assert np.max(np.abs(sol.fun)) < 1e-9
    a, f, c = unit * sol.x
    assert 0 < a < f < c
    return (f - a) / (c - a), 4 * (c - a)**2


# Derived values for the example
C_O = oxygen_conc(pressure)
P_S, P_O = D_S * C_S, D_O * C_O
phi = front_fraction(P_S, P_O)
x_f = phi * L
J_S = P_S / x_f
J_O = P_O / (L - x_f)
B = (2 * P_O + P_S) / N
growth = B / (2 * L)
delta = (D_S * D_O / (k_capture * J_S))**(1 / 3)
detach = np.sqrt(D_O / (k_capture * C_S))

# Front position from the full two-species problem with fast reaction
for p in (0.1, 0.5, 2.0):
    expected = L * front_fraction(P_S, D_O * oxygen_conc(p))
    centre, peak, _, _ = solve_reaction(p, 64 * k_capture)
    assert abs(centre - expected) < 1.0
    assert abs(peak - expected) < 2.0

# Width of the reaction zone falls as the cube root of the rate constant
width_8 = solve_reaction(pressure, 8 * k_capture)[2]
width_64 = solve_reaction(pressure, 64 * k_capture)[2]
assert abs(width_8 / width_64 - 2) < 0.04

# Finite rate of SiO release at the silicon
ell = 100.0
x_release = phi * (L + ell) - ell
centre_release = solve_reaction(pressure, 64 * k_capture, ell)[0]
assert abs(centre_release - x_release) < 1.0
L_min = ell * (1 - phi) / phi

# Example at its own capture rate, at detachment, and at one atmosphere
centre, peak, width, leak = solve_reaction(pressure, k_capture)
p_half = pressure * P_S / (2 * P_O)
p_detach = p_half * (L / detach - 1)
leak_detach = solve_reaction(p_detach, k_capture)[3]
leak_atm = solve_reaction(atm_torr, k_capture)[3]
x_atm = L * front_fraction(P_S, D_O * C_O_atm)
assert leak < 0.01 < leak_detach < leak_atm
assert leak_atm > 0.8

# Quasi-steady position and growth law against moving boundaries
phi_move, B_move = moving_boundaries(1.0)
assert abs(phi_move / phi - 1) < 1e-3
assert abs(B_move / B - 1) < 1e-3
phi_10, B_10 = moving_boundaries(10.0)
phi_100, B_100 = moving_boundaries(100.0)
assert abs((phi_100 - phi) / (phi_10 - phi) - 10) < 1.5
assert abs((B_100 / (100 * B) - 1) / (B_10 / (10 * B) - 1) - 10) < 1.5


def front_at_temperature(temp):
    beta_change = const.e / const.k * (1 / temp - 1 / T)
    return L * front_fraction(P_S * np.exp(-E_S * beta_change),
                              P_O * np.exp(-E_O * beta_change))


print(f"temperature: {T:.0f} K")
print(f"oxide thickness L: {L:.0f} nm")
print(f"oxygen pressure: {pressure:.2f} Torr")
print(f"SiO diffusivity D_S: {D_S:.1f} nm^2/s")
print(f"SiO concentration C_S: {C_S:.2e} nm^-3")
print(f"O2 diffusivity D_O: {D_O:.2e} nm^2/s")
print(f"O2 concentration at 1 atm: {C_O_atm:.2e} nm^-3")
print(f"O2 concentration C_O: {C_O:.3e} nm^-3")
print(f"SiO2 units per volume N: {N:.1f} nm^-3")
print(f"P_S: {P_S:.4f} nm^-1 s^-1")
print(f"P_O: {P_O:.4f} nm^-1 s^-1")
print(f"front fraction x_f/L: {phi:.4f}")
print(f"front position x_f: {x_f:.1f} nm = {10 * x_f:.0f} angstrom")
print(f"SiO flux: {J_S:.3e} nm^-2 s^-1")
print(f"O2 flux: {J_O:.3e} nm^-2 s^-1")
print(f"growth constant B: {B:.5f} nm^2/s")
print(f"growth rate dL/dt: {growth * 3600:.4f} nm/h")
print(f"B over O2-only value: {B * N / (2 * P_O):.4f}")
print(f"SiO diffusion time x_f^2/D_S: {x_f**2 / D_S:.0f} s")
print(f"pressure for mid-film front: {p_half:.3f} Torr")
print(f"capture radius: {capture_radius:.1f} nm")
print(f"capture rate constant k: {k_capture:.3e} nm^3/s")
print(f"front width scale delta: {delta:.1f} nm")
print(f"computed rms reaction width: {width:.1f} nm")
print(f"computed rate centroid: {centre:.1f} nm")
print(f"computed rate peak: {peak:.1f} nm")
print(f"rms width at 8 k: {width_8:.2f} nm")
print(f"rms width at 64 k: {width_64:.2f} nm")
print(f"O2 fraction reaching silicon: {leak:.2e}")
print(f"detachment length lambda: {detach:.1f} nm")
print(f"pressure where x_f = lambda: {p_detach:.2f} Torr")
print(f"O2 fraction at silicon, that pressure: {leak_detach:.3f}")
print(f"formal front position at 1 atm: {x_atm:.3f} nm")
print(f"O2 fraction at silicon, 1 atm: {leak_atm:.3f}")
print(f"moving-boundary change of x_f/L: {phi_move / phi - 1:.2e}")
print(f"moving-boundary change of B: {B_move / B - 1:.2e}")
print(f"trial release length ell: {ell:.0f} nm")
print(f"front with that ell, formula: {x_release:.1f} nm")
print(f"front with that ell, computed: {centre_release:.1f} nm")
print(f"least thickness for detached front: {L_min:.0f} nm")
print(f"activation energy of P_S: {E_S:.1f} eV")
print(f"activation energy of P_O: {E_O:.1f} eV")
print(f"front at 10 K lower: {front_at_temperature(T - 10):.1f} nm")
print(f"front at 10 K higher: {front_at_temperature(T + 10):.1f} nm")
print(f"front, P_S / 10: {L * front_fraction(P_S / 10, P_O):.1f} nm")
print(f"front, P_S * 10: {L * front_fraction(P_S * 10, P_O):.1f} nm")
print("all good")
```

Running it gives:

```
temperature: 1473 K
oxide thickness L: 1000 nm
oxygen pressure: 0.50 Torr
SiO diffusivity D_S: 50.0 nm^2/s
SiO concentration C_S: 1.00e-03 nm^-3
O2 diffusivity D_O: 3.00e+06 nm^2/s
O2 concentration at 1 atm: 5.00e-05 nm^-3
O2 concentration C_O: 3.289e-08 nm^-3
SiO2 units per volume N: 22.0 nm^-3
P_S: 0.0500 nm^-1 s^-1
P_O: 0.0987 nm^-1 s^-1
front fraction x_f/L: 0.2021
front position x_f: 202.1 nm = 2021 angstrom
SiO flux: 2.474e-04 nm^-2 s^-1
O2 flux: 1.237e-04 nm^-2 s^-1
growth constant B: 0.01124 nm^2/s
growth rate dL/dt: 0.0202 nm/h
B over O2-only value: 1.2533
SiO diffusion time x_f^2/D_S: 817 s
pressure for mid-film front: 0.127 Torr
capture radius: 0.3 nm
capture rate constant k: 1.131e+07 nm^3/s
front width scale delta: 37.7 nm
computed rms reaction width: 51.9 nm
computed rate centroid: 202.2 nm
computed rate peak: 202.2 nm
rms width at 8 k: 26.01 nm
rms width at 64 k: 13.00 nm
O2 fraction reaching silicon: 2.91e-04
detachment length lambda: 16.3 nm
pressure where x_f = lambda: 7.65 Torr
O2 fraction at silicon, that pressure: 0.426
formal front position at 1 atm: 0.167 nm
O2 fraction at silicon, 1 atm: 0.966
moving-boundary change of x_f/L: -1.03e-05
moving-boundary change of B: -4.90e-06
trial release length ell: 100 nm
front with that ell, formula: 122.3 nm
front with that ell, computed: 122.3 nm
least thickness for detached front: 395 nm
activation energy of P_S: 6.0 eV
activation energy of P_O: 1.2 eV
front at 10 K lower: 163.6 nm
front at 10 K higher: 246.4 nm
front, P_S / 10: 24.7 nm
front, P_S * 10: 717.0 nm
all good
```
